# One-phonon relaxation in a flat GaAs dot: which size sets the bottleneck: test program

```python
"""One-acoustic-phonon emission in a parabolic quantum dot.

Result under test, for the drop from the first lateral level to the ground level:
  rate = D^2 q^3 / (2 pi rho hbar c^2) * A * (N + 1),   q = E / (hbar c)
  A = (q^2 l^2/4) exp(-q^2 lz^2/2) [(1+1/(2s)) F(sqrt s)/sqrt s - 1/(2s)]
  s = q^2 (l^2-lz^2)/2,  F = Dawson function
  sphere (lz = l): A = (q^2 l^2/6) exp(-q^2 l^2/2)
E: level spacing; l, lz: lateral and vertical oscillator lengths;
D: deformation potential; rho: mass density; c: LA sound speed; N: occupation.
SI units are used internally. Material parameters are rough typical values.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar
from scipy.special import dawsn

hbar, kB, charge = const.hbar, const.k, const.e
meV, nm = 1e-3 * charge, 1e-9
mass = 0.067 * const.m_e
deformation = 8.0 * charge
density = 5300.0
speed_la, speed_ta = 4700.0, 3300.0
speed_average = 5200.0
piezo_field = 1.4e9
lattice_constant = 0.565 * nm
optical_energy = 36.0 * meV
lz_dot = 4.0 * nm
temperature = 4.0


def lateral_length(energy):
    return hbar / np.sqrt(mass * energy)


def occupation(energy, temp):
    return 1.0 / np.expm1(energy / (kB * temp))


def angular_factor(q, l, lz):
    if abs(l - lz) < 1e-9 * l:
        return (q * l)**2 / 6 * np.exp(-(q * l)**2 / 2)
    s = q**2 * (l**2 - lz**2) / 2
    bracket = (1 + 1 / (2 * s)) * dawsn(np.sqrt(s)) / np.sqrt(s) - 1 / (2 * s)
    return (q * l)**2 / 4 * np.exp(-(q * lz)**2 / 2) * bracket


def prefactor(energy, speed=speed_la):
    q = energy / (hbar * speed)
    return deformation**2 * q**3 / (2 * np.pi * density * hbar * speed**2)


def formula_rate(energy, l, lz, speed=speed_la):
    """Closed formula at zero temperature."""
    return prefactor(energy, speed) * angular_factor(energy / (hbar * speed), l, lz)


# Direct angular quadrature of the golden rule
cos_nodes, cos_weights = np.polynomial.legendre.leggauss(400)
n_phi = 32
phi = 2 * np.pi * (np.arange(n_phi) + 0.5) / n_phi
dir_z = cos_nodes[:, None]
dir_x = np.sqrt(1 - dir_z**2) * np.cos(phi)[None, :]
dir_y = np.sqrt(1 - dir_z**2) * np.sin(phi)[None, :]
solid_angle = cos_weights[:, None] * 2 * np.pi / n_phi
# Piezoelectric potential per displacement = 2 h14 (v . polarization)
v_dot_q = 3 * dir_x * dir_y * dir_z
v_squared = (dir_y * dir_z)**2 + (dir_z * dir_x)**2 + (dir_x * dir_y)**2
piezo_la = 4 * v_dot_q**2
piezo_ta = 4 * (v_squared - v_dot_q**2)

# Hard-wall well with the same rms width as the vertical oscillator
wall_width = lz_dot / np.sqrt(2 * (1 / 12 - 1 / (2 * np.pi**2)))
z_nodes, z_weights = np.polynomial.legendre.leggauss(200)
z_wall = z_nodes * wall_width / 2
wall_density = 2 / wall_width * np.cos(np.pi * z_wall / wall_width)**2
wall_weights = z_weights * wall_width / 2 * wall_density
assert abs(wall_weights.sum() - 1) < 1e-12
assert abs(wall_weights @ z_wall**2 / (lz_dot**2 / 2) - 1) < 1e-10


def quadrature_rate(energy, l, lz, speed=speed_la, coupling="deformation",
                    hard_wall=False):
    q = energy / (hbar * speed)
    lateral = (q * l * dir_x)**2 / 2 * np.exp(-(q * l)**2 * (1 - dir_z**2) / 2)
    if hard_wall:
        vertical = (np.cos(q * dir_z * z_wall[None, :]) @ wall_weights)[:, None]**2
    else:
        vertical = np.exp(-(q * lz * dir_z)**2 / 2)
    if coupling == "deformation":
        strength = deformation**2 * hbar * q / (2 * density * speed)
    else:
        geometry = piezo_la if coupling == "piezo_la" else piezo_ta
        strength = (hbar * (charge * piezo_field)**2 * geometry
                    / (2 * density * speed * q))
    total = np.sum(strength * lateral * vertical * solid_angle)
    return q**2 / (4 * np.pi**2 * hbar**2 * speed) * total


# Zero-point strain of a diagonalized periodic chain (all chain units one)
n_atoms, mode = 200, 5
identity = np.eye(n_atoms)
dynamical = 2 * identity - np.roll(identity, 1, 0) - np.roll(identity, -1, 0)
omega_squared, modes = eigh(dynamical)
covariance = (modes[:, 1:] / (2 * np.sqrt(omega_squared[1:]))) @ modes[:, 1:].T
q_chain = 2 * np.pi * mode / n_atoms
wave = np.exp(-1j * q_chain * np.arange(n_atoms)) / n_atoms
strain_chain = q_chain**2 * (wave @ covariance @ wave.conj()).real
strain_ratio = strain_chain / (q_chain / (2 * n_atoms))
assert abs(strain_ratio - 1) < 2e-3  # lattice dispersion is about 0.1 percent

# Oscillator overlaps from finite-difference eigenstates
step = 0.01
x_grid = np.arange(-800, 801) * step
levels, states = eigh_tridiagonal(1 / step**2 + x_grid**2 / 2,
                                  -0.5 / step**2 * np.ones(x_grid.size - 1),
                                  select="i", select_range=(0, 1))
assert abs(levels[1] - levels[0] - 1) < 1e-4


def numerical_overlap(scaled_q, upper):
    waves = np.exp(1j * np.outer(scaled_q, x_grid))
    return np.abs(waves @ (states[:, 0] * states[:, upper]))


test_q = np.array([0.3, 1.0, 2.0, 4.0])
assert np.allclose(numerical_overlap(test_q, 1),
                   test_q / np.sqrt(2) * np.exp(-test_q**2 / 4), atol=5e-5)
assert np.allclose(numerical_overlap(test_q, 0), np.exp(-test_q**2 / 4), atol=5e-5)

# Closed angular formula against quadrature, flat and spherical dots
energies = np.array([0.1, 0.3, 1.0, 2.0, 4.0, 6.0]) * meV
for energy in energies:
    l_now = lateral_length(energy)
    assert np.isclose(quadrature_rate(energy, l_now, lz_dot),
                      formula_rate(energy, l_now, lz_dot), rtol=1e-7, atol=0)
    assert np.isclose(quadrature_rate(energy, l_now, l_now),
                      formula_rate(energy, l_now, l_now), rtol=1e-7, atol=0)

# Explicit sum over phonon modes in a periodic box, with numerical overlaps
main_energy = 1.0 * meV
l_main = lateral_length(main_energy)
q_main = main_energy / (hbar * speed_la)
box = 2 * np.pi * 30 / q_main
q_axis = 2 * np.pi / box * np.arange(-38, 39)
over_x = numerical_overlap(q_axis * l_main, 1)**2
over_y = numerical_overlap(q_axis * l_main, 0)**2
over_z = numerical_overlap(q_axis * lz_dot, 0)**2
q_box = np.sqrt(q_axis[:, None, None]**2 + q_axis[None, :, None]**2
                + q_axis[None, None, :]**2)
width = 0.04 * main_energy
delta = (np.exp(-0.5 * ((hbar * speed_la * q_box - main_energy) / width)**2)
         / (np.sqrt(2 * np.pi) * width))
coupling_squared = deformation**2 * hbar * q_box / (2 * density * speed_la * box**3)
box_rate = 2 * np.pi / hbar * np.sum(
    coupling_squared * delta * over_x[:, None, None]
    * over_y[None, :, None] * over_z[None, None, :])
rate_main = formula_rate(main_energy, l_main, lz_dot)
assert abs(box_rate / rate_main - 1) < 0.01  # finite delta width

# Decay of the level coupled to a discretized phonon continuum (energies in meV)
n_modes, half_band = 1401, 0.06
detuning = np.linspace(-half_band, half_band, n_modes)
spacing = detuning[1] - detuning[0]
spectral = np.array([quadrature_rate(main_energy + d * meV, l_main, lz_dot)
                     for d in detuning]) * hbar / meV / (2 * np.pi)
hamiltonian = np.diag(np.concatenate(([0.0], detuning)))
hamiltonian[0, 1:] = hamiltonian[1:, 0] = np.sqrt(spectral * spacing)
eigenvalues, eigenvectors = eigh(hamiltonian)
times = np.array([1.0, 2.0]) / (rate_main * hbar / meV)
amplitude = np.exp(-1j * np.outer(times, eigenvalues)) @ eigenvectors[0]**2
survival = np.abs(amplitude)**2
decay_ratio = np.log(survival[0] / survival[1])
assert abs(decay_ratio - 1) < 0.02  # finite band
assert abs(survival[0] - np.exp(-1)) < 0.01

# Thermal mean of the emission factor from explicit number states
number = np.arange(400)
boltzmann = np.exp(-number * main_energy / (kB * temperature))
thermal_mean = np.sum(boltzmann * (number + 1)) / boltzmann.sum()
assert np.isclose(thermal_mean, occupation(main_energy, temperature) + 1)


# Short-wave limit, emission direction and cause of the bottleneck
def short_wave_factor(q, l, lz):
    return l**2 / (2 * q**2 * (l**2 - lz**2)**2) * np.exp(-(q * lz)**2 / 2)


A_main = angular_factor(q_main, l_main, lz_dot)
A_short = short_wave_factor(q_main, l_main, lz_dot)
assert abs(A_short / A_main - 1) < 0.03  # next term is 1/s
s_main = q_main**2 * (l_main**2 - lz_dot**2) / 2
direction_weight = (cos_weights * (1 - cos_nodes**2)
                    * np.exp(-(q_main * l_main)**2 * (1 - cos_nodes**2) / 2
                             - (q_main * lz_dot * cos_nodes)**2 / 2))
mean_sin2 = direction_weight @ (1 - cos_nodes**2) / direction_weight.sum()
assert abs(mean_sin2 * s_main / 2 - 1) < 0.02

wide_ratio = quadrature_rate(main_energy, 2 * l_main, lz_dot) / rate_main
assert abs(wide_ratio / 0.25 - 1) < 0.05  # finite lz/l and 1/s terms
high_energy = 4.0 * meV
l_high = lateral_length(high_energy)
q_high = high_energy / (hbar * speed_la)
thin_lz = 1.0 * nm
thin_gain = (quadrature_rate(high_energy, l_high, thin_lz)
             / quadrature_rate(high_energy, l_high, lz_dot))
predicted_gain = (short_wave_factor(q_high, l_high, thin_lz)
                  / short_wave_factor(q_high, l_high, lz_dot))
assert abs(thin_gain / predicted_gain - 1) < 0.02
assert thin_gain > 1e4


# Peak positions at zero temperature from the quadrature
def peak_energy(low, high, spherical):
    def negative_log(e):
        l = lateral_length(e * meV)
        return -np.log(quadrature_rate(e * meV, l, l if spherical else lz_dot))
    return minimize_scalar(negative_log, bounds=(low, high), method="bounded",
                           options={"xatol": 1e-7}).x * meV


sphere_peak = peak_energy(0.02, 0.3, True)
flat_peak = peak_energy(0.4, 2.5, False)
sound_energy = mass * speed_la**2
flat_estimate = np.sqrt(2) * hbar * speed_la / lz_dot
assert abs(sphere_peak / (8 * sound_energy) - 1) < 1e-3
assert abs(flat_peak / flat_estimate - 1) < 0.02


def thermal_rate(energy):
    return (formula_rate(energy, lateral_length(energy), lz_dot)
            * (occupation(energy, temperature) + 1))


microsecond_energy = brentq(lambda e: np.log(thermal_rate(e * meV) / 1e6),
                            1.5, 6.0) * meV
rates = np.array([thermal_rate(e) for e in energies])
assert rates[-1] < 1e-6 * rates[2] and prefactor(energies[-1]) > prefactor(energies[2])


def dispersion_ratio(energy):
    """Rate with a sine-shaped LA branch over rate with a linear branch."""
    l = lateral_length(energy)
    omega = energy / hbar
    q_edge = 2 * np.pi / lattice_constant
    angle = np.arcsin(np.pi * omega / (2 * speed_la * q_edge))
    q_bent = 2 * q_edge / np.pi * angle
    bent = (deformation**2 * q_bent**4 * angular_factor(q_bent, l, lz_dot)
            / (2 * np.pi * density * hbar * omega * speed_la * np.cos(angle)))
    return bent / formula_rate(energy, l, lz_dot)


wall_rates = np.array([
    quadrature_rate(e, lateral_length(e), lz_dot, hard_wall=True)
    * (occupation(e, temperature) + 1) for e in energies])
assert wall_rates[-1] > 1e3 * rates[-1]
assert wall_rates[-1] < 1e-2 * wall_rates[2]

print("INPUTS (rough typical GaAs values)")
print(f"mass {mass/const.m_e:.3f} m_e; D {deformation/charge:.1f} eV; "
      f"density {density:.0f} kg/m3")
print(f"sound speed LA [001] {speed_la:.0f} m/s, TA {speed_ta:.0f} m/s")
print(f"piezo field h14 {piezo_field:.2e} V/m; lattice constant "
      f"{lattice_constant/nm:.3f} nm")
print(f"vertical length lz {lz_dot/nm:.1f} nm; temperature {temperature:.1f} K")
print(f"vertical level spacing {hbar**2/(mass*lz_dot**2)/meV:.1f} meV")
print(f"m c^2 = {sound_energy/meV:.5f} meV; hbar c = "
      f"{hbar*speed_la/(meV*nm):.3f} meV nm")
print("MAIN CASE, E = 1 meV")
print(f"l {l_main/nm:.2f} nm; q {q_main*nm:.4f} 1/nm; s {s_main:.2f}")
print(f"A exact {A_main:.5e}; A short-wave {A_short:.5e}")
print(f"rate at 0 K {rate_main:.4e} 1/s; N+1 at 4 K {thermal_mean:.4f}")
print(f"rate at 4 K {thermal_rate(main_energy):.4e} 1/s; lifetime "
      f"{1e9/thermal_rate(main_energy):.4f} ns")
print(f"absorption rate at 4 K {rate_main*(thermal_mean-1):.3e} 1/s")
print(f"rms sin(theta) of emission {np.sqrt(mean_sin2):.4f}; as angle "
      f"{np.degrees(np.arcsin(np.sqrt(mean_sin2))):.2f} deg")
print("FLAT DOT: E meV, l nm, wavelength nm, q*l, q*lz")
for energy in energies:
    q_now, l_now = energy / (hbar * speed_la), lateral_length(energy)
    print(f"{energy/meV:.1f}  {l_now/nm:.2f}  {2*np.pi/q_now/nm:.2f}  "
          f"{q_now*l_now:.2f}  {q_now*lz_dot:.3f}")
print("FLAT DOT: E meV, prefactor 1/s, A, rate at 4 K 1/s")
for energy, rate in zip(energies, rates):
    A_now = angular_factor(energy/(hbar*speed_la), lateral_length(energy), lz_dot)
    print(f"{energy/meV:.1f}  {prefactor(energy):.3e}  {A_now:.3e}  {rate:.3e}")
print(f"flat peak at 0 K {flat_peak/meV:.4f} meV; estimate "
      f"{flat_estimate/meV:.4f} meV")
print(f"lifetime reaches 1 microsecond at E = {microsecond_energy/meV:.3f} meV (4 K)")
print(f"rate ratio for doubled l at 1 meV {wide_ratio:.4f}")
print(f"rate gain at 4 meV for lz 4 -> 1 nm {thin_gain:.3e}")
l_peak = lateral_length(sphere_peak)
sphere_rate = formula_rate(sphere_peak, l_peak, l_peak)
sphere_piezo = (quadrature_rate(sphere_peak, l_peak, l_peak, coupling="piezo_la")
                + quadrature_rate(sphere_peak, l_peak, l_peak, speed_ta, "piezo_ta"))
print("SPHERICAL DOT at 0 K")
print(f"peak E {sphere_peak/meV:.5f} meV; l {l_peak/nm:.1f} nm; wavelength "
      f"{2*np.pi*hbar*speed_la/sphere_peak/nm:.1f} nm")
print(f"peak rate {sphere_rate:.3e} 1/s; piezo/deformation "
      f"{sphere_piezo/sphere_rate:.3f}")
print(f"rate at 1 meV {formula_rate(main_energy, l_main, l_main):.3e} 1/s")
print("TESTS at 1 meV (ratios to theory)")
print(f"chain strain {strain_ratio:.5f}; box sum {box_rate/rate_main:.5f}; "
      f"decay {decay_ratio:.5f}")
print(f"NEGLECTED: hard-wall width {wall_width/nm:.2f} nm; alternative speed "
      f"{speed_average:.0f} m/s")
print("E meV, piezo LA/def, piezo TA/def, hard-wall rate 1/s (4 K)")
for energy, wall_rate in zip(energies, wall_rates):
    l_now = lateral_length(energy)
    base = formula_rate(energy, l_now, lz_dot)
    la_part = quadrature_rate(energy, l_now, lz_dot, coupling="piezo_la") / base
    ta_part = quadrature_rate(energy, l_now, lz_dot, speed_ta, "piezo_ta") / base
    print(f"{energy/meV:.1f}  {la_part:.3e}  {ta_part:.3e}  {wall_rate:.3e}")
for energy in (main_energy, high_energy):
    l_now = lateral_length(energy)
    speed_ratio = (formula_rate(energy, l_now, lz_dot, speed_average)
                   / formula_rate(energy, l_now, lz_dot))
    print(f"E {energy/meV:.0f} meV rate ratios: bent branch "
          f"{dispersion_ratio(energy):.4f}, alternative speed {speed_ratio:.3f}")
for temp in (77.0, 300.0):
    print(f"{temp:.0f} K: N+1 at 1 meV {occupation(main_energy, temp)+1:.2f}; "
          f"N of {optical_energy/meV:.0f} meV LO phonon "
          f"{occupation(optical_energy, temp):.4f}")
print("finished without a failed check")
```

Printed output:

```
INPUTS (rough typical GaAs values)
mass 0.067 m_e; D 8.0 eV; density 5300 kg/m3
sound speed LA [001] 4700 m/s, TA 3300 m/s
piezo field h14 1.40e+09 V/m; lattice constant 0.565 nm
vertical length lz 4.0 nm; temperature 4.0 K
vertical level spacing 71.1 meV
m c^2 = 0.00841 meV; hbar c = 3.094 meV nm
MAIN CASE, E = 1 meV
l 33.72 nm; q 0.3232 1/nm; s 58.58
A exact 1.90959e-03; A short-wave 1.87625e-03
rate at 0 K 1.3659e+09 1/s; N+1 at 4 K 1.0582
rate at 4 K 1.4453e+09 1/s; lifetime 0.6919 ns
absorption rate at 4 K 7.944e+07 1/s
rms sin(theta) of emission 0.1856; as angle 10.70 deg
FLAT DOT: E meV, l nm, wavelength nm, q*l, q*lz
0.1  106.64  194.38  3.45  0.129
0.3  61.57  64.79  5.97  0.388
1.0  33.72  19.44  10.90  1.293
2.0  23.85  9.72  15.42  2.586
4.0  16.86  4.86  21.80  5.172
6.0  13.77  3.24  26.70  7.758
FLAT DOT: E meV, prefactor 1/s, A, rate at 4 K 1/s
0.1  7.153e+08  5.436e-02  1.544e+08
0.3  1.931e+10  1.398e-02  4.644e+08
1.0  7.153e+11  1.910e-03  1.445e+09
2.0  5.722e+12  7.933e-05  4.554e+08
4.0  4.578e+13  1.844e-09  8.440e+04
6.0  1.545e+14  7.155e-17  1.105e-02
flat peak at 0 K 1.0979 meV; estimate 1.0938 meV
lifetime reaches 1 microsecond at E = 3.572 meV (4 K)
rate ratio for doubled l at 1 meV 0.2415
rate gain at 4 meV for lz 4 -> 1 nm 2.501e+05
SPHERICAL DOT at 0 K
peak E 0.06732 meV; l 130.0 nm; wavelength 288.7 nm
peak rate 5.329e+06 1/s; piezo/deformation 25.006
rate at 1 meV 2.219e-13 1/s
TESTS at 1 meV (ratios to theory)
chain strain 1.00103; box sum 0.99839; decay 1.00443
NEGLECTED: hard-wall width 15.65 nm; alternative speed 5200 m/s
E meV, piezo LA/def, piezo TA/def, hard-wall rate 1/s (4 K)
0.1  9.217e+00  1.428e+01  1.544e+08
0.3  2.299e-01  7.877e-01  4.643e+08
1.0  2.187e-03  1.125e-02  1.395e+09
2.0  1.444e-04  1.112e-04  1.844e+08
4.0  9.699e-06  4.802e-10  2.018e+06
6.0  2.044e-06  5.022e-18  2.867e+05
E 1 meV rate ratios: bent branch 1.0011, alternative speed 0.864
E 4 meV rate ratios: bent branch 0.8840, alternative speed 8.552
77 K: N+1 at 1 meV 7.15; N of 36 meV LO phonon 0.0044
300 K: N+1 at 1 meV 26.36; N of 36 meV LO phonon 0.3306
finished without a failed check
```
